\section*{Midgap Decay Constant in the Two-Band Kane Model of InAs}

\section{Problem}

An electron tunnels through a uniform InAs region at an energy inside the gap. Near the conduction edge its dispersion is parabolic with effective mass $m$, but the gap is narrow and the valence band is close. Describe the conduction band and the light-hole band by the symmetric two-band Kane Hamiltonian
\begin{equation}
H(k)=\begin{pmatrix} G/2 & Pk\\ Pk & -G/2\end{pmatrix},
\label{eq:H}
\end{equation}
where $G$ is the gap, $P$ a real positive interband coupling and $k$ the wave number along the tunnelling direction. The zero of energy is at midgap. The free-electron term, the split-off band and all remote bands are left out. The algebra uses atomic units, $\hbar=m_e=1$.

The decay constant $\kappa$ is defined by an envelope amplitude proportional to $e^{-\kappa x}$, so that the probability falls as $e^{-2\kappa x}$. Let $\delta$ be the depth of the energy below the conduction edge, $0\le\delta\le G$. The constant-mass comparison continues the parabola with the same $m$ from the same edge:
\begin{equation}
\kappa_p^2=2m\delta .
\label{eq:kp}
\end{equation}

\begin{enumerate}
\item Find $\kappa/\kappa_p$ at midgap and at a general depth. Where is $\kappa$ largest?
\item Find the transmission of a thick barrier at midgap, including its prefactor, in both models.
\item How does a conserved transverse wave number $q$ change the midgap result?
\end{enumerate}

For numbers take $G=0.35$ eV, $m=0.023$ electron masses and a region of length $d=100$ \AA\ (10 nm). The material values are rough typical ones for InAs at room temperature. They correspond to $P=7.614$ eV\,\AA. The digits below follow these inputs, not InAs itself: with $G=0.354$ eV and $m=0.026$, also in common use, the midgap decay length found below moves from 43.5 to 40.7 \AA, the ratio of exponential factors from 6.7 to 7.7 and the ratio of transmissions from 4.3 to 4.75.

\section{First estimate by scaling}

At midgap the energy is zero, and \eqref{eq:H} contains only $G$, an energy, and $P$, an energy times a length. The one inverse length that they form is $G/P$, so
\begin{equation}
\kappa\sim\frac{G}{P}=\frac{0.35}{7.614}\ \text{\AA}^{-1}\approx0.046\ \text{\AA}^{-1}.
\label{eq:scale}
\end{equation}
The same reasoning gives $m\sim G/P^2$, hence $\kappa\sim\sqrt{mG}$. The parabola has this scaling too, since \eqref{eq:kp} at $\delta=G/2$ gives $\kappa_p=\sqrt{mG}$. Scaling therefore says that the ratio is a pure number, independent of the gap and the mass, but it does not supply that number.

Symmetry suggests on which side of one it lies. The two bands of \eqref{eq:H} are mirror images, so $\kappa^2$ must start from zero at both edges with slopes of equal size, $2m$ per unit energy. The two straight lines drawn from the edges meet at midgap at the height $mG$, which is the parabolic value. If the true curve is smooth and rounds off this corner from below, then $\kappa<\kappa_p$. The amount of rounding needs the full dispersion.

\section{Exact solution}

\subsection{Dispersion and edge mass}

The eigenvalue condition for \eqref{eq:H} is
\begin{equation}
\left(\frac G2-E\right)\left(-\frac G2-E\right)-P^2k^2=0
\quad\Longrightarrow\quad
E^2=\frac{G^2}{4}+P^2k^2 .
\label{eq:disp}
\end{equation}
For small $k$ the upper root is
\begin{equation}
E=\frac G2\sqrt{1+\frac{4P^2k^2}{G^2}}\approx\frac G2+\frac{P^2k^2}{G}.
\end{equation}
Setting the last term equal to $k^2/(2m)$ gives
\begin{equation}
\frac1m=\frac{2P^2}{G},\qquad P^2=\frac{G}{2m}.
\label{eq:mass}
\end{equation}
Now measure the energy from the conduction edge, $\varepsilon=E-G/2$. Then $E^2-G^2/4=\varepsilon^2+G\varepsilon$, and \eqref{eq:disp} becomes $\varepsilon^2+G\varepsilon=Gk^2/(2m)$. Division by $G$ gives the usual nonparabolic form
\begin{equation}
\varepsilon\left(1+\frac{\varepsilon}{G}\right)=\frac{k^2}{2m}.
\label{eq:kane}
\end{equation}

\subsection{Continuation into the gap}

In real space $k$ becomes $-i\,d/dx$. The two envelopes $a$ (conduction) and $b$ (valence) then obey
\begin{equation}
-iPb'=\left(E-\frac G2\right)a,\qquad -iPa'=\left(E+\frac G2\right)b .
\label{eq:env}
\end{equation}
Inside the gap $E+G/2$ is not zero, so the second equation gives $b=-iPa'/(E+G/2)$. Inserted in the first, it yields
\begin{equation}
-P^2a''=\left(E^2-\frac{G^2}{4}\right)a
\quad\Longrightarrow\quad
a''=\frac{G^2/4-E^2}{P^2}\,a .
\end{equation}
The coefficient on the right is positive for $|E|<G/2$. The solutions are $e^{\pm\kappa x}$, with $\kappa^2$ equal to that coefficient, and a bounded solution on the half-line $x>0$ keeps the decaying one. This is the dispersion \eqref{eq:disp} with $k=i\kappa$. Putting $k^2=-\kappa^2$ and $\varepsilon=-\delta$ in \eqref{eq:kane},
\begin{equation}
-\delta\left(1-\frac{\delta}{G}\right)=-\frac{\kappa^2}{2m}
\quad\Longrightarrow\quad
\kappa^2=2m\delta\left(1-\frac{\delta}{G}\right).
\label{eq:kappa}
\end{equation}
Division by \eqref{eq:kp} gives
\begin{equation}
\frac{\kappa}{\kappa_p}=\sqrt{1-\frac{\delta}{G}} .
\label{eq:ratio}
\end{equation}
At midgap, $\delta=G/2$, and therefore
\begin{equation}
\kappa=\sqrt{\frac{mG}{2}}=\frac{G}{2P},\qquad
\kappa_p=\sqrt{mG}=\frac{G}{\sqrt2\,P},\qquad
\frac{\kappa}{\kappa_p}=\frac1{\sqrt2}.
\label{eq:mid}
\end{equation}

The factor belongs to midgap. Near the conduction edge the ratio tends to one, because the valence band is then a full gap away. At the valence edge it is zero: a propagating light-hole state exists there, while the parabola continues to predict decay. The derivative of $\delta-\delta^2/G$ is $1-2\delta/G$, which vanishes at $\delta=G/2$, so $\kappa$ is largest at midgap.

The numbers are
\begin{equation}
\kappa=\frac{0.35}{2\times7.614}\ \text{\AA}^{-1}=0.0230\ \text{\AA}^{-1},\qquad
\kappa_p=\sqrt2\,\kappa=0.0325\ \text{\AA}^{-1}.
\end{equation}
The amplitude decay lengths are 43.5 \AA\ (4.35 nm) and 30.8 \AA\ (3.08 nm).

As a test that does not use \eqref{eq:kappa}, both wave equations were put on a lattice and the decay of their Green functions was measured between 100 and 300 \AA\ from a point source. The ratios at depths $G/4$, $G/2$ and $3G/4$ came out as 0.8660, 0.7071 and 0.5000, in agreement with \eqref{eq:ratio}.

\subsection{Transmission of a thick barrier}

Let the barrier occupy $0<x<d$ between two identical InAs leads, with the electron at midgap in the barrier and at kinetic energy $\varepsilon$ above the conduction edge in the leads. Since \eqref{eq:env} is of first order and $P$ is uniform, $a$ and $b$ are both continuous at the steps.

In a lead the second envelope equation for $e^{ikx}$ reads $Pka=(\varepsilon+G)b$. Hence $b=ga$ for the right-going wave and $b=-ga$ for the left-going one, with
\begin{equation}
g=\frac{Pk}{\varepsilon+G}.
\end{equation}
In the barrier $E=0$, and the same equation becomes $a'=i\kappa b$. The decaying wave has $a'=-\kappa a$, so $b=ia$; the growing wave has $b=-ia$.

At the entrance, let the incident amplitude be 1, the reflected one $r$ and the decaying one $A$. The growing wave is neglected here: it is created at the exit and returns smaller than $A$ by a factor of order $e^{-2\kappa d}$. Continuity gives
\begin{equation}
1+r=A,\qquad g(1-r)=iA .
\end{equation}
Eliminating $r=A-1$ gives $g(2-A)=iA$, so $A=2g/(g+i)$. At the exit the decaying amplitude is $A'=Ae^{-\kappa d}$. With a growing amplitude $B$ and a transmitted amplitude $t$,
\begin{equation}
A'+B=t,\qquad iA'-iB=gt .
\end{equation}
Eliminating $B=t-A'$ gives $2iA'=(g+i)t$. Therefore
\begin{equation}
t=\frac{4ig}{(g+i)^2}\,e^{-\kappa d},\qquad
T=|t|^2\approx\frac{16g^2}{(1+g^2)^2}\,e^{-2\kappa d}.
\label{eq:T}
\end{equation}

For the parabolic band with one mass throughout, $\psi$ and $\psi'$ are continuous. Take the pair $\psi$ and $-i\psi'/\kappa_p$. Its second member is $\pm k/\kappa_p$ times the first in the leads, and $\pm i$ times the first in the barrier. The matching algebra is thus the same, and \eqref{eq:T} holds with $g\to k/\kappa_p$ and $\kappa\to\kappa_p$.

For the example, let the source hold $10^{18}$ electrons per cm$^3$. A filled Fermi sphere then has radius $k_F=(3\pi^2n)^{1/3}=0.0309$ \AA$^{-1}$, and \eqref{eq:kane} places the Fermi energy at $\varepsilon=0.118$ eV. This is the zero-temperature value; at 300 K the chemical potential for the same density is about 0.109 eV. For normal incidence at $k=k_F$,
\begin{equation}
g=\frac{7.614\times0.0309}{0.118+0.35}\approx0.503,\qquad
\frac{k_F}{\kappa_p}=\frac{0.0309}{0.0325}\approx0.95 .
\end{equation}
The prefactors are 2.58 and 3.99. The exponential factors are $e^{-4.60}=1.01\times10^{-2}$ and $e^{-6.50}=1.50\times10^{-3}$, a ratio of 6.7. Numerical matching without the thick-barrier approximation gives $T=2.6\times10^{-2}$ for the Kane model and $6.0\times10^{-3}$ for the parabola, a ratio of 4.3. In this comparison the source density and the depth $\delta$ are held fixed. The smaller Kane prefactor takes back part of the gain in the exponent. These numbers assume abrupt steps, of 0.29 eV in the Kane model and 0.33 eV in the parabolic one, which is an idealization. For a source of this density and a static permittivity near 15, the Thomas--Fermi length is about 70 \AA\ and the depletion width about 220 \AA, neither small against $d$. Smoothing each step as $\tanh(x/s)$ lowers the ratio to 3.3 for $s=15$ \AA\ and to 1.9 for $s=30$ \AA. Part of the second drop arises because the overlapping steps lower the barrier, so that the energy no longer reaches midgap; with the profile rescaled to keep the depth $G/2$ at the centre, the ratio at $s=30$ \AA\ is 2.4. At $s=70$ \AA\ the two choices give 0.5 and 2.5, so for such smooth steps the ratio depends on the actual potential profile.

\subsection{Transverse wave number}

With spin included, the isotropic version of \eqref{eq:H} replaces $Pk$ by $P\,\boldsymbol\sigma\cdot\mathbf k$. In $H^2$ the cross terms between the gap and the coupling cancel, because the gap term has opposite signs in the two bands. Since $(\boldsymbol\sigma\cdot\mathbf k)^2=k_x^2+q^2$,
\begin{equation}
E^2=\frac{G^2}{4}+P^2(k_x^2+q^2).
\end{equation}
At $E=0$ and $k_x=i\kappa_x$ this gives
\begin{equation}
\kappa_x^2=\frac{G^2}{4P^2}+q^2=\kappa^2+q^2 .
\label{eq:q}
\end{equation}
At fixed $q$ the dispersion has again the form \eqref{eq:disp}, with a larger gap $G_q$ and, by \eqref{eq:mass}, a larger mass $m_q$:
\begin{equation}
G_q=\sqrt{G^2+4P^2q^2},\qquad m_q=\frac{G_q}{2P^2}.
\end{equation}
Two comparisons are now possible. A parabola built from the subband values has $\sqrt{m_qG_q}=G_q/(\sqrt2P)$, while $\kappa_x=G_q/(2P)$, so the ratio is again $1/\sqrt2$. A parabola that keeps the bulk values has decay constant $\sqrt{\kappa_p^2+q^2}$, and the ratio becomes
\begin{equation}
\sqrt{\frac{mG/2+q^2}{mG+q^2}},
\end{equation}
which rises from $1/\sqrt2$ at $q=0$ towards one when $q^2\gg mG$.

\section{Comparison of the estimate and the solution}

The scaling estimate \eqref{eq:scale} has the right dependence on $G$ and $P$ but is twice the exact value $G/(2P)$. The missing factor has a plain origin: at midgap each band edge is $G/2$ away, not $G$. In a tunnelling exponent a factor of two is serious. With $\kappa=0.046$ \AA$^{-1}$ the factor $e^{-2\kappa d}$ would be the square of the correct one, about $10^{-4}$ instead of $10^{-2}$. The symmetry argument gave the correct side of one, and \eqref{eq:kappa} shows how the corner is rounded: $\kappa^2$ is an inverted parabola in $\delta$, whose height at midgap is half that of the corner.

The error of the constant-mass formula grows with length, since the ratio of the two exponential factors is $e^{2(\sqrt2-1)\kappa d}$. This ratio is modest when $\kappa d\ll1$ and reaches 6.7 for the present 100 \AA. The error in $T$ also contains the prefactors: it is 4.3 at $k=k_F$, and lies between 3.4 and 8.2 for lead wave numbers from 0.003 to 0.06 \AA$^{-1}$. Above 0.040 \AA$^{-1}$ (a source density of about $2\times10^{18}$ cm$^{-3}$, ratio 5.2) the Kane step exceeds the gap, so the valence edge of the barrier lies above the conduction edge of the leads.

For an InAs channel with abrupt steps, confinement and oblique incidence change the exponential factor most among the corrections listed in this paragraph. In a film 100 \AA\ thick, the estimate $q=\pi/(100\ \text{\AA})=0.0314$ \AA$^{-1}$ in \eqref{eq:q} raises the midgap decay constant from 0.0230 to 0.0389 \AA$^{-1}$, with a subband gap of 0.59 eV; this $q$ is an overestimate for the two-band equations. A wall treated as a region of very large gap with the same $P$ and the same midgap quantizes $q$ by $qL+\arctan(q/\kappa)=\pi$, where $L$ is the film thickness. This gives $q=0.0235$ \AA$^{-1}$, $\kappa_x=0.033$ \AA$^{-1}$ and a gap of 0.50 eV, so the exponential factor falls by about 7 instead of 24. The value depends on the wall: with the same $P$, wall gaps down to 1.5 eV or unequal conduction and valence offsets give $\kappa_x$ from 0.031 to 0.034 \AA$^{-1}$ and a fall from about 5 to 10. These gaps separate the electron and light-hole subbands of the two-band model. In a real film the top valence subband is heavy-hole-like and only weakly confined. The gap of such a film is therefore smaller than the electron to light-hole separation. In a thick layer the source supplies oblique electrons. Averaging $e^{-2\kappa_xd}$ uniformly over the Fermi disc $q<k_F$ lowers the Kane factor from $1.0\times10^{-2}$ to $2.7\times10^{-3}$ and the parabolic one to $5.2\times10^{-4}$. With the $q$-dependent prefactors included, the mean transmissions are $5.2\times10^{-3}$ and $1.7\times10^{-3}$, a ratio of 3.0. A three-band Kane calculation with the split-off band (rough splitting 0.39 eV), the free-electron term and the same edge mass gives $\kappa/\kappa_p=0.74$ instead of 0.71. Remote bands are still left out, so the second digit is not settled for InAs. Cooling to 77 K, with a rough gap of 0.41 eV and $P$ held fixed, raises $\kappa$ by 17\%. A potential-energy drop of 0.1 eV along the channel, centred on midgap, lowers the mean $\kappa$ by 1.4\%. The corresponding field is 0.10 MV/cm, above the breakdown field of about 0.04 MV/cm commonly quoted for bulk InAs, so the estimate applies only to a short channel. The drop is smaller than the gap, so the tunnelling energy stays inside the gap along the whole channel. For a drain doped like the source, however, the channel valence edge at the source end (0.125 eV below the tunnelling energy) then lies above the drain conduction edge (0.218 eV below it), and this interband path is not included here. The window lies in the gap of the source, whose conduction edge is 0.118 eV below the tunnelling energy, and the drain states in it are 64 to 99\% filled at 300 K, so it is not a direct path from source to drain. At the tunnelling energy itself, the drop with the lowered drain changes $T$ to $2.9\times10^{-2}$ in the Kane model and $5.8\times10^{-3}$ in the parabolic one, a ratio of 5.0. The heavy-hole branch, with a rough mass of 0.4, has a decay constant near 0.14 \AA$^{-1}$ and contributes little over this length.

Thermal passage over the barrier competes with tunnelling. At 300 K the Boltzmann factor for the remaining 0.175 eV is $1.1\times10^{-3}$. The parabolic exponential factor, $1.5\times10^{-3}$, would make the two paths look comparable, whereas the Kane factor is about nine times the thermal one. This ordering belongs to $d=100$ \AA: since $2\kappa d=Gd/P$, the Kane and thermal factors are equal at $d=P/(2k_BT)=147$ \AA\ (104 \AA\ for the parabola), and the thermal one is larger beyond it. These are bare factors at normal incidence and do not decide which path carries the current. That requires a sum of the transmission over energy and $q$, weighted with the occupation of the leads, which is not carried out here. For oblique electrons both factors fall: $\kappa_x$ grows with $q$, and the conduction edge rises to $G_q/2$ above midgap. In the Kane model the two factors are $e^{-G_qd/P}$ and $e^{-G_q/(2k_BT)}$, so for $d<P/(2k_BT)$ the thermal one falls faster; at $q=0.03$ \AA$^{-1}$ their ratio is 36 instead of 9.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (material values are rough)
InAs gap: 0.35 eV
edge mass: 0.023 electron masses
channel length: 100 angstrom = 10 nm
midgap depth below conduction edge: 0.175 eV
coupling P: 7.614 eV angstrom
DECAY AT MIDGAP
mass from diagonalization: 0.02300 electron masses
Kane kappa: 0.02298 1/angstrom
parabolic kappa: 0.03250 1/angstrom
Kane kappa, lattice: 0.02298 1/angstrom
parabolic kappa, lattice: 0.03250 1/angstrom
ratio from lattice: 0.70711 (no unit)
1/sqrt(2): 0.70711 (no unit)
lattice ratio at depth 0.25 gap: 0.86603 (no unit)
lattice ratio at depth 0.75 gap: 0.50001 (no unit)
Kane amplitude decay length: 43.5 angstrom = 4.35 nm
parabolic amplitude decay length: 30.8 angstrom = 3.08 nm
TUNNELLING THROUGH THE CHANNEL
Kane exp(-2 kappa d): 1.009e-02 (no unit)
parabolic exp(-2 kappa d): 1.503e-03 (no unit)
Kane/parabolic exponential factors: 6.71 (no unit)
source density: 1.0e+18 cm^-3
source Fermi wave number: 0.03094 1/angstrom
source Fermi energy above edge: 0.118 eV
g, Kane and parabolic: 0.503, 0.952 (no unit)
prefactors, Kane and parabolic: 2.58, 3.99 (no unit)
matched transmission, Kane: 2.584e-02 (no unit)
matched transmission, parabolic: 5.978e-03 (no unit)
ratio of matched transmissions: 4.32 (no unit)
NEGLECTED EFFECTS
split-off energy (rough): 0.39 eV
three-band kappa: 0.02404 1/angstrom
three-band/parabolic kappa: 0.7397 (no unit)
heavy-hole mass (rough): 0.4 electron masses
heavy-hole branch kappa: 0.1355 1/angstrom
Fermi-disc mean factor, Kane: 2.745e-03 (no unit)
Fermi-disc mean factor, parabolic: 5.228e-04 (no unit)
film thickness: 100 angstrom
film transverse wave number: 0.03142 1/angstrom
film midgap kappa: 0.03893 1/angstrom
film subband gap: 0.593 eV
film subband mass: 0.0390 electron masses
film ratio with subband gap and mass: 0.70710 (no unit)
potential-energy drop along channel: 0.10 eV
mean field: 0.10 MV/cm
mean kappa with drop / without: 0.9862 (no unit)
gap at 77 K (rough): 0.41 eV
kappa at 77 K, fixed P: 0.02692 1/angstrom
thermal energy at 300 K: 0.0259 eV
Boltzmann factor over barrier: 1.148e-03 (no unit)
\end{verbatim}
